# Dielectric and anelastic relaxation times of a vacancy bound to a dopant: a numerical check

```python
"""
Result under test: a vacancy hopping along the edges of a cube around a dopant,
with rate w to each neighbour, has dielectric time 1/(2w) and anelastic time
1/(4w). Longer jumps change the ratio, which never exceeds 2.
Symbols: w, w2, w3 = rates of edge, face-diagonal, body-diagonal jumps;
p = electric dipole; dlam = anisotropy of the strain dipole (strain per unit
pair fraction); c = pairs per cation; v0 = volume per cation.
Material inputs are rough values in the regime of calcium-doped ceria.
"""
import itertools
import numpy as np
from scipy import constants as sc
from scipy.linalg import expm
from scipy.optimize import minimize_scalar
from scipy.special import gammaln

rng = np.random.default_rng(4)
cube = np.array(list(itertools.product([-1, 1], repeat=3)), float)


def generator(sites, rates, energy=None, share=0.5):
    """Master-equation matrix; rates maps squared distance to jump rate.
    energy is in units of kT; share divides the bias, keeping detailed balance."""
    u = np.zeros(len(sites)) if energy is None else energy
    dist2 = np.rint(((sites[:, None] - sites[None]) ** 2).sum(-1)).astype(int)
    m = np.zeros(dist2.shape)
    for d2, rate in rates.items():
        m[dist2 == d2] = rate
    m *= np.exp(share * u[None, :] - (1 - share) * u[:, None])
    return m - np.diag(m.sum(axis=0))


def loss_peak(sites, rates, signal, share=0.5):
    """Angular frequency of maximum loss from the driven master equation."""
    h = 1e-4
    m0 = generator(sites, rates)
    dm = (generator(sites, rates, -h * signal, share)
          - generator(sites, rates, h * signal, share)) / (2 * h)
    drive = dm @ np.full(len(sites), 1 / len(sites))
    one = np.eye(len(sites))

    def imag(lnw):
        x = np.linalg.solve(1j * np.exp(lnw) * one - m0, drive)
        return (signal @ x).imag
    scale = abs(imag(0.0))
    r = minimize_scalar(lambda y: imag(y) / scale, bounds=(-2, 5),
                        method="bounded", options={"xatol": 1e-9})
    return np.exp(r.x)


# Spectrum for edge jumps at unit rate
edge = {4: 1.0}
spectrum = np.linalg.eigvalsh(-generator(cube, edge))
assert np.allclose(spectrum, [0, 2, 2, 2, 4, 4, 4, 6], atol=1e-10)
triple = cube.prod(axis=1)
assert np.allclose(generator(cube, edge) @ triple, -6 * triple)

# Arbitrary field and stress directions, and two ways to share the bias
unit = cube / np.sqrt(3)
lam2, dlam = -0.05, 0.2
lam = lam2 * np.eye(3) + dlam * unit[:, :, None] * unit[:, None, :]
field_dir = rng.normal(size=3)
stress = rng.normal(size=(3, 3))
stress = stress + stress.T
dip_signal = unit @ field_dir
str_signal = np.einsum("ij,nij->n", stress, lam)
for share in (0.5, 0.0):
    peak_d = loss_peak(cube, edge, dip_signal, share)
    peak_a = loss_peak(cube, edge, str_signal, share)
    assert abs(peak_d / 2 - 1) < 1e-4 and abs(peak_a / 4 - 1) < 1e-4
axis_signal = np.einsum("ij,nij->n", np.diag([1.0, 0, 0]), lam)
assert np.ptp(axis_signal) < 1e-12

# Relaxation after a weak step of field or stress, starting from random corners
for signal, expected in ((dip_signal, 2), (str_signal, 4)):
    u = -1e-3 * signal / np.max(abs(signal))
    m = generator(cube, edge, u)
    equil = np.exp(-u) / np.exp(-u).sum()
    gap = [signal @ (equil - expm(m * t) @ np.full(8, 1 / 8))
           for t in (0.2, 0.6)]
    assert abs(np.log(gap[0] / gap[1]) / 0.4 / expected - 1) < 2e-3

# Longer jumps: formulas against driven response
for _ in range(4):
    w1, w2, w3 = rng.uniform(0.1, 2, 3)
    rates = {4: w1, 8: w2, 12: w3}
    rd = loss_peak(cube, rates, dip_signal)
    ra = loss_peak(cube, rates, str_signal)
    assert abs(rd / (2*w1 + 4*w2 + 2*w3) - 1) < 1e-4
    assert abs(ra / (4*w1 + 4*w2) - 1) < 1e-4
    assert ra / rd < 2
mixed = {4: 1.0, 12: 3.0}
ratio_mixed = (loss_peak(cube, mixed, str_signal)
               / loss_peak(cube, mixed, dip_signal))
# Inversion jumps alone leave the strain frozen
assert np.allclose(generator(cube, {12: 1.0}) @ str_signal, 0)

# A different geometry: octahedron with nearest-neighbour jumps
octa = np.vstack([np.eye(3), -np.eye(3)])
octa_d = loss_peak(octa, {2: 1.0}, octa[:, 0])
octa_a = loss_peak(octa, {2: 1.0}, octa[:, 0]**2 - octa[:, 1]**2)
assert abs(octa_d / 4 - 1) < 1e-4 and abs(octa_a / 6 - 1) < 1e-4

# Worked example, SI inside the program
a = 0.541e-9
barrier, nu0, temp, freq = 0.8, 1e13, 420.0, 1e3
eps_r, shear, c, binding = 25.0, 60e9, 1e-3, 0.4
kb = sc.k / sc.e
kt_ev, kt = kb * temp, sc.k * temp
w = nu0 * np.exp(-barrier / kt_ev)
tau_d, tau_a = 1 / (2 * w), 1 / (4 * w)
v0 = a**3 / 4
n = c / v0
arm = np.sqrt(3) * a / 4
p = 2 * sc.e * arm
d_eps = n * p**2 / (3 * sc.epsilon_0 * kt)
d_s44 = 4 / 9 * c * v0 * dlam**2 / kt


def average(values, energy_over_kt):
    weight = np.exp(-energy_over_kt)
    return values @ weight / weight.sum()


e_test, s_test = 1e5, 1e6
pz = p * unit[:, 2]
d_eps_num = n * average(pz, -pz * e_test / kt) / (sc.epsilon_0 * e_test)
lyz = lam[:, 1, 2]
d_s44_num = 2 * c * average(lyz, -2 * v0 * s_test * lyz / kt) / s_test
assert abs(d_eps_num / d_eps - 1) < 1e-4
assert abs(d_s44_num / d_s44 - 1) < 1e-4

# Constant strain or charge against constant stress or field
rel_a, rel_d = shear * d_s44, d_eps / eps_r
for rel in (rel_a, rel_d):
    r = minimize_scalar(
        lambda y: -(1 / (1 + rel / (1 + 1j * np.exp(y)))).imag / rel,
        bounds=(-2, 2), method="bounded", options={"xatol": 1e-9})
    assert abs(np.exp(r.x) / (1 + rel) - 1) < 1e-4

# Peak temperatures of the pair loss at one frequency. Conduction by free
# vacancies is left out; it can hide the maximum in the total dielectric loss
omega = 2 * np.pi * freq
t_d = barrier / (kb * np.log(2 * nu0 / omega))
t_a = barrier / (kb * np.log(4 * nu0 / omega))
shift = kb * t_d * t_a * np.log(2) / barrier


def temperature_peak(factor):
    def negative_loss(t):
        x = omega / (factor * nu0 * np.exp(-barrier / (kb * t)))
        return -(400 / t) * x / (1 + x * x)
    return minimize_scalar(negative_loss, bounds=(350, 500), method="bounded",
                           options={"xatol": 1e-7}).x


max_d, max_a = temperature_peak(2), temperature_peak(4)
assert abs((t_d - t_a) / shift - 1) < 1e-10
# The 1/T strength moves both maxima slightly, hence the 2 percent tolerance
assert abs((max_d - max_a) / shift - 1) < 0.02

# Escape: 216 sites, outer sites higher by the binding energy. The bias is shared
# equally, so escape is slower than an edge jump by exp(-binding/2kT). With all
# saddles at one energy the ratio would be much lower, about 1.6
box = np.array(list(itertools.product([-5, -3, -1, 1, 3, 5], repeat=3)), float)
inner = np.all(abs(box) == 1, axis=1)


def escape_ratio(bind_ev):
    """Ratio of integrated correlation times of first-shell signals."""
    u = np.where(inner, 0.0, bind_ev / kt_ev)
    m = generator(box, edge, u)
    q = np.exp(-u / 2)
    q /= np.linalg.norm(q)
    sym = m * q[None, :] / q[:, None]
    times = []
    for signal in (box[:, 0], box[:, 0] * box[:, 1]):
        v = q * np.where(inner, signal, 0)
        times.append(v @ np.linalg.solve(-sym + np.outer(q, q), v) / (v @ v))
    return times[0] / times[1]


assert abs(escape_ratio(1.0) - 2) < 1e-3
ratio_bound, ratio_weak = escape_ratio(binding), escape_ratio(0.2)

# Dissociated fraction: mass action against an explicit count of states
k_diss = 0.25 * np.exp(-binding / kt_ev)
free = (-k_diss + np.sqrt(k_diss**2 + 4 * k_diss * c)) / (2 * c)
cations = 10**7
dopants = int(round(c * cations))
pairs = np.arange(dopants + 1)
loose = dopants - pairs


def ln_choose(total, k):
    return gammaln(total + 1) - gammaln(k + 1) - gammaln(total - k + 1)


ln_weight = (ln_choose(dopants, pairs) + pairs * np.log(8)
             + ln_choose(2 * cations, loose) + pairs * binding / kt_ev)
weight = np.exp(ln_weight - ln_weight.max())
free_count = loose @ weight / weight.sum() / dopants
assert abs(free_count / free - 1) < 5e-3

# Sizes of other neglected effects. The pair interactions are dimensional scales
# at the mean spacing, without orientation factors; close pairs couple more strongly
face_extra = 0.4
w2_rel = np.exp(-face_extra / kt_ev)
ratio_face = 2 * (1 + w2_rel) / (1 + 2 * w2_rel)
field, load = 1e5, 10e6
field_size = p * field / kt
load_size = 2 * v0 * load * dlam / 3 / kt
spacing = n ** (-1 / 3)
elec_pair = p**2 / (4 * np.pi * sc.epsilon_0 * eps_r * spacing**3) / kt
elas_pair = shear * (dlam * v0)**2 / (4 * np.pi * spacing**3) / kt
wigner = (sc.h * nu0 / kt)**2 / 24

print("Cube spectrum, units of w:", np.round(abs(spectrum), 6))
print(f"Driven loss peaks, units of w: field {peak_d:.4f}, stress {peak_a:.4f}")
print(f"Time ratio with w3 = 3w, w2 = 0: {ratio_mixed:.4f}")
print(f"Octahedron peaks, units of w: {octa_d:.4f}, {octa_a:.4f}")
print(f"Octahedron time ratio: {octa_a / octa_d:.4f}")
print(f"Lattice parameter: {a*1e9:.3f} nm")
print(f"Barrier: {barrier:.2f} eV; attempt frequency: {nu0:.1e} 1/s")
print(f"Temperature: {temp:.0f} K; kT: {kt_ev:.5f} eV")
print(f"Relative permittivity: {eps_r:.0f}; shear modulus: {shear/1e9:.0f} GPa")
print(f"Pair fraction per cation: {c:.4f}; strain anisotropy: {dlam:.2f}")
print(f"Binding energy: {binding:.2f} eV")
print(f"Jump rate w to one neighbour: {w:.1f} 1/s")
print(f"Mean stay on a corner 1/(3w): {1e6/(3*w):.2f} us")
print(f"Dielectric time: {tau_d*1e6:.2f} us")
print(f"Anelastic time: {tau_a*1e6:.2f} us")
print(f"Dielectric peak frequency: {1/(2*np.pi*tau_d):.1f} Hz")
print(f"Anelastic peak frequency: {1/(2*np.pi*tau_a):.1f} Hz")
print(f"Dopant-vacancy distance: {arm*1e9:.4f} nm")
print(f"Electric dipole: {p/sc.e*1e9:.4f} e nm")
print(f"Volume per cation: {v0*1e27:.5f} nm^3")
print(f"Pair density: {n*1e-27:.5f} 1/nm^3")
print(f"Permittivity step (relative units): {d_eps:.4f}")
print(f"Compliance step S44: {d_s44*1e12:.5f} 1/TPa")
print(f"Relative strengths: dielectric {rel_d:.5f}, elastic {rel_a:.5f}")
print(f"Ratio, constant charge vs constant stress: {2/(1+rel_d):.4f}")
print(f"Ratio, constant charge vs constant strain: "
      f"{2*(1+rel_a)/(1+rel_d):.4f}")
print(f"Test frequency: {freq/1e3:.0f} kHz")
print(f"omega tau = 1: dielectric {t_d:.2f} K, anelastic {t_a:.2f} K")
print(f"Temperature difference from formula: {shift:.2f} K")
print(f"Pair loss maxima: dielectric {max_d:.2f} K, anelastic {max_a:.2f} K")
print(f"False barrier difference kT ln2: {kt_ev*np.log(2):.4f} eV")
print(f"Ratio with escape, binding 0.4 eV: {ratio_bound:.5f}")
print(f"Ratio with escape, binding 0.2 eV: {ratio_weak:.5f}")
print(f"Extra face-diagonal barrier: {face_extra:.2f} eV; w2/w: {w2_rel:.2e}")
print(f"Ratio with face-diagonal jumps: {ratio_face:.6f}")
print(f"Dissociated fraction: mass action {free:.4f}, count {free_count:.4f}")
print(f"Field: {field*1e-8:.4f} MV/cm; dipole energy/kT: {field_size:.2e}")
print(f"Shear stress: {load/1e6:.0f} MPa; strain energy/kT: {load_size:.2e}")
print(f"Mean pair spacing: {spacing*1e9:.3f} nm")
print(f"Pair interaction scale/kT: electric {elec_pair:.2e}, elastic {elas_pair:.2e}")
print(f"Wigner tunnelling correction to w (common factor): {wigner:.4f}")
print("OK")
```

Running it gives:

```
Cube spectrum, units of w: [0. 2. 2. 2. 4. 4. 4. 6.]
Driven loss peaks, units of w: field 2.0000, stress 4.0000
Time ratio with w3 = 3w, w2 = 0: 0.5000
Octahedron peaks, units of w: 4.0000, 6.0000
Octahedron time ratio: 1.5000
Lattice parameter: 0.541 nm
Barrier: 0.80 eV; attempt frequency: 1.0e+13 1/s
Temperature: 420 K; kT: 0.03619 eV
Relative permittivity: 25; shear modulus: 60 GPa
Pair fraction per cation: 0.0010; strain anisotropy: 0.20
Binding energy: 0.40 eV
Jump rate w to one neighbour: 2514.3 1/s
Mean stay on a corner 1/(3w): 132.57 us
Dielectric time: 198.86 us
Anelastic time: 99.43 us
Dielectric peak frequency: 800.3 Hz
Anelastic peak frequency: 1600.7 Hz
Dopant-vacancy distance: 0.2343 nm
Electric dipole: 0.4685 e nm
Volume per cation: 0.03959 nm^3
Pair density: 0.02526 1/nm^3
Permittivity step (relative units): 0.9241
Compliance step S44: 0.12136 1/TPa
Relative strengths: dielectric 0.03697, elastic 0.00728
Ratio, constant charge vs constant stress: 1.9287
Ratio, constant charge vs constant strain: 1.9427
Test frequency: 1 kHz
omega tau = 1: dielectric 424.28 K, anelastic 411.25 K
Temperature difference from formula: 13.03 K
Pair loss maxima: dielectric 423.39 K, anelastic 410.44 K
False barrier difference kT ln2: 0.0251 eV
Ratio with escape, binding 0.4 eV: 1.99999
Ratio with escape, binding 0.2 eV: 1.99536
Extra face-diagonal barrier: 0.40 eV; w2/w: 1.59e-05
Ratio with face-diagonal jumps: 1.999968
Dissociated fraction: mass action 0.0610, count 0.0610
Field: 0.0010 MV/cm; dipole energy/kT: 1.29e-03
Shear stress: 10 MPa; strain energy/kT: 9.10e-03
Mean pair spacing: 3.408 nm
Pair interaction scale/kT: electric 8.82e-03, elastic 1.30e-03
Wigner tunnelling correction to w (common factor): 0.0544
OK
```
